# Voltage-Driven Magnetic Resonance: Zero Linear Torque on the Anisotropy Axis: test program

```python
"""
Result under test: modulating a uniaxial anisotropy field, B_K + d*cos(w t),
acts on a macrospin at polar angle theta (from the anisotropy axis z) like a
transverse field (d/2)*|sin(2 theta)|. The linear drive vanishes at 0 and 90 deg
and is largest at 45 deg; response maxima are shifted by the susceptibility.

Energy per moment (tesla): u = -B.m - (B_K/2) m_z^2, static B in the xz plane.
alpha: Gilbert damping; B_th, B_ph: polar and azimuthal stiffness fields.
Time is multiplied by gamma, so angular frequencies are also in tesla.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import jnp_zeros

# Rough typical values for a CoFeB/MgO pillar (SI units)
Ms, t_mag, t_ox, diameter = 1.2e6, 1.1e-9, 1.5e-9, 60e-9
xi, V_rf, B, BK, alpha, g_factor, temp = 50e-15, 0.020, 0.400, 0.080, 0.02, 2.1, 300.0
RA, polarization, eps_r, stiffness_A = 500e-12, 0.6, 10.0, 15e-12
E_breakdown, quartic = 1.0e9, 0.05
mu_B = const.physical_constants["Bohr magneton"][0]
gamma = g_factor * mu_B / const.hbar
area = np.pi * diameter**2 / 4
volume = area * t_mag
d = 2 * xi * V_rf / (Ms * t_mag * t_ox)


def energy(th, ph, field, th_B, bk):
    along = np.sin(th) * np.cos(ph) * np.sin(th_B) + np.cos(th) * np.cos(th_B)
    return -field * along - 0.5 * bk * np.cos(th)**2


def response(th, field, bk, drive, damp):
    """Derived formulas at resonance, for magnetization angle th."""
    th_B = th + np.arcsin(bk * np.sin(2 * th) / (2 * field))
    B_th = field * np.cos(th - th_B) + bk * np.cos(2 * th)
    B_ph = field * np.cos(th - th_B) + bk * np.cos(th)**2
    h = 0.5 * drive * np.abs(np.sin(2 * th))
    azim = h / (damp * (B_th + B_ph))
    polar = azim * np.sqrt(B_ph / B_th)
    power = h**2 * B_ph / (2 * damp * (B_th + B_ph))
    return dict(th_B=th_B, B_th=B_th, B_ph=B_ph, w=np.sqrt(B_th * B_ph), h=h,
                azim=azim, polar=polar, power=power, mz=np.sin(th) * polar)


def llg(m, Bx, Bz, bk):
    """Full nonlinear Landau-Lifshitz-Gilbert equation, explicit form."""
    x, y, z = m
    fz = Bz + bk * z
    cx, cy, cz = y * fz, z * Bx - x * fz, -y * Bx
    return -np.array([cx + alpha * (y * cz - z * cy),
                      cy + alpha * (z * cx - x * cz),
                      cz + alpha * (x * cy - y * cx)]) / (1 + alpha**2)


def rk4(m, phase, dphase, w, Bx, Bz, drive):
    ds = dphase / w
    b0, b1, b2 = (BK + drive * np.cos(phase + f * dphase) for f in (0, 0.5, 1))
    k1 = llg(m, Bx, Bz, b0)
    k2 = llg(m + 0.5 * ds * k1, Bx, Bz, b1)
    k3 = llg(m + 0.5 * ds * k2, Bx, Bz, b1)
    k4 = llg(m + ds * k3, Bx, Bz, b2)
    return m + ds * (k1 + 2 * k2 + 2 * k3 + k4) / 6


# Torque as the slope of the modulated energy, by finite differences
fine = np.linspace(0, np.pi / 2, 9001)
step = 1e-5
slope = (energy(fine + step, 0, 0, 0, d) - energy(fine - step, 0, 0, 0, d)) / (2 * step)
assert np.allclose(slope, 0.5 * d * np.sin(2 * fine), atol=1e-7 * d)
torque_peak = np.degrees(fine[np.argmax(np.gradient(-np.cos(fine)**2, fine))])
assert abs(torque_peak - 45) < 0.03

# Equilibrium and stiffness from finite differences of the full energy
grid = np.radians(np.linspace(0, 90, 37))
r = response(grid, B, BK, d, alpha)
inner, s = slice(1, -1), 1e-4
th_in, tb_in = grid[inner], r["th_B"][inner]
up, mid, dn = (energy(th_in + k * s, 0, B, tb_in, BK) for k in (1, 0, -1))
side = energy(th_in, s, B, tb_in, BK)
assert np.max(np.abs(up - dn)) / (2 * s) < 1e-8
assert np.allclose((up - 2 * mid + dn) / s**2, r["B_th"][inner], rtol=1e-5)
assert np.allclose(2 * (side - mid) / (s * np.sin(th_in))**2, r["B_ph"][inner], rtol=1e-4)

# Nonlinear time integration at each angle's own resonance frequency
n_step, n_settle, n_average = 60, 90, 10
m = np.array([np.sin(grid), 0 * grid, np.cos(grid)])
Bx, Bz = B * np.sin(r["th_B"]), B * np.cos(r["th_B"])
dphase = 2 * np.pi / n_step
sum_a, sum_b, sum_z = (np.zeros(grid.size, complex) for _ in range(3))
sim_power = np.zeros(grid.size)
for k in range(n_step * (n_settle + n_average)):
    phase = k * dphase
    if k >= n_step * n_settle:
        rot = np.exp(-1j * phase)
        sum_a += (m[0] * np.cos(grid) - m[2] * np.sin(grid)) * rot
        sum_b += m[1] * rot
        sum_z += m[2] * rot
        sim_power += 0.5 * d * r["w"] * np.sin(phase) * m[2]**2
    m = rk4(m, phase, dphase, r["w"], Bx, Bz, d)
count = n_step * n_average
sim = dict(polar=2 * np.abs(sum_a) / count, azim=2 * np.abs(sum_b) / count,
           mz=2 * np.abs(sum_z) / count, power=sim_power / count)
for key in sim:
    assert np.allclose(sim[key], r[key], rtol=0.01, atol=2e-3 * r[key].max()), key


def peak(key, field=B, bk=BK):
    res = minimize_scalar(lambda th: -response(th, field, bk, 1.0, 1.0)[key],
                          bounds=(0.4, 1.3), method="bounded", options={"xatol": 1e-10})
    return res.x


def sampled_peak(values):
    i = int(np.argmax(values))
    left, top, right = values[i - 1:i + 2]
    return grid[i] + 0.5 * (grid[1] - grid[0]) * (left - right) / (left - 2 * top + right)


for key in ("power", "polar", "mz"):
    assert abs(np.degrees(peak(key) - sampled_peak(sim[key]))) < 0.15, key
small = 1e-3
assert abs((peak("power", 1.0, small) - np.pi / 4) / small - 1 / 16) < 0.002
assert abs((peak("polar", 1.0, small) - np.pi / 4) / small - 1 / 2) < 0.01
assert abs(peak("mz", 1.0, 1e-7) - np.arctan(np.sqrt(2))) < 1e-5


def growth(on_axis, drive):
    """Log of the largest one-period multiplier for modulation at 2*w0."""
    w_mod = 2 * (B + BK) if on_axis else 2 * np.sqrt(B * (B - BK))
    e = np.array([0., 0., 1.]) if on_axis else np.array([1., 0., 0.])
    u = np.array([1., 0., 0.]) if on_axis else np.array([0., 0., 1.])
    v, tilt, n = np.array([0., 1., 0.]), 1e-4, 200
    mm = np.array([e + tilt * u, e - tilt * u, e + tilt * v, e - tilt * v]).T
    for k in range(n):
        mm = rk4(mm, 2 * np.pi * k / n, 2 * np.pi / n, w_mod, B * e[0], B * e[2], drive)
    diff = np.array([mm[:, 0] - mm[:, 1], mm[:, 2] - mm[:, 3]]).T / (2 * tilt)
    return np.log(np.max(np.abs(np.linalg.eigvals(np.array([u, v]) @ diff))))


d_th = 2 * alpha * (2 * B - BK) * np.sqrt((B - BK) / B)
d_th_sim = brentq(lambda x: growth(False, x), 0.5 * d_th, 1.5 * d_th, xtol=1e-7)
assert abs(d_th_sim / d_th - 1) < 0.01
axis_decay = -alpha * np.pi / (1 + alpha**2)
for factor in (0, 1, 2):
    assert abs(growth(True, factor * d_th) / axis_decay - 1) < 1e-3
assert growth(False, 2 * d_th) > 0
V_th = V_rf * d_th / d

# Sizes of neglected effects
x = Ms * volume * B / (const.k * temp)
P2 = 1 - 3 * (1 / np.tanh(x) - 1 / x) / x
weight = lambda c: np.exp(x * (c - 1))
P2_quad = (quad(lambda c: weight(c) * (1.5 * c * c - 0.5), -1, 1, points=[0.9])[0]
           / quad(weight, -1, 1, points=[0.9])[0])
assert abs(P2 - P2_quad) < 1e-6
B_stt = const.hbar * polarization * V_rf / RA / (2 * const.e * Ms * t_mag)
i45 = 18
omega45 = gamma * r["w"][i45]
J_cap = const.epsilon_0 * eps_r / t_ox * omega45 * V_rf
B_oer = const.mu_0 * J_cap * diameter / 4
B_mode = 2 * stiffness_A / Ms * (jnp_zeros(1, 1)[0] / (diameter / 2))**2
linewidth = alpha * (r["B_th"][i45] + r["B_ph"][i45])
q_energy = np.sin(fine)**2 + quartic * np.sin(fine)**4
q_peak = np.degrees(fine[np.argmax(np.gradient(q_energy, fine))])

print("INPUTS (rough typical values)")
print(f"Ms {Ms/1e6:.2f} MA/m; magnetic layer {t_mag*1e9:.1f} nm")
print(f"oxide {t_ox*1e9:.1f} nm; diameter {diameter*1e9:.0f} nm")
print(f"xi {xi*1e15:.0f} fJ/(V m); microwave amplitude {V_rf*1e3:.0f} mV")
print(f"B {B*1e3:.0f} mT; B_K {BK*1e3:.0f} mT; B_K/B {BK/B:.2f}")
print(f"alpha {alpha:.3f}; g {g_factor:.1f}; temperature {temp:.0f} K")
print("DRIVE")
print(f"oxide field amplitude {V_rf/t_ox/1e8:.3f} MV/cm")
print(f"anisotropy-field modulation d {d*1e3:.3f} mT")
print(f"largest equivalent transverse field d/2 {d*5e2:.3f} mT")
print(f"torque maximum, from energy slope {torque_peak:.2f} deg")
print("RESPONSE AT RESONANCE (formula; sim = full equation)")
print("theta  theta_B  f      h      polar  sim    power")
print("deg    deg      GHz    mT     deg    deg    pW")
for i in (0, 2, 6, 12, 18, 24, 30, 34, 36):
    pw = r["power"][i] * gamma * Ms * volume * 1e12
    print(f"{np.degrees(grid[i]):4.0f}   {np.degrees(r['th_B'][i]):6.2f}  "
          f"{gamma*r['w'][i]/(2*np.pi*1e9):6.2f}  {r['h'][i]*1e3:.3f}  "
          f"{np.degrees(r['polar'][i]):.3f}  {np.degrees(sim['polar'][i]):.3f}  {pw:.3f}")
print(f"at 45 deg: B_theta {r['B_th'][i45]*1e3:.1f} mT, B_phi {r['B_ph'][i45]*1e3:.1f} mT")
print(f"at 45 deg: azimuthal swing {np.degrees(r['azim'][i45]):.3f} deg")
print("MAXIMA AT FIXED B (magnetization angle; formula, sim)")
for key, name in (("power", "absorbed power"), ("polar", "polar swing"), ("mz", "m_z signal")):
    print(f"{name}: {np.degrees(peak(key)):.2f}, {np.degrees(sampled_peak(sim[key])):.2f} deg")
print(f"field angle at power maximum {np.degrees(response(peak('power'),B,BK,d,alpha)['th_B']):.2f} deg")
print(f"first-order power peak {45+np.degrees(BK/B/16):.2f} deg")
print(f"first-order polar-swing peak {45+np.degrees(BK/B/2):.2f} deg")
print("PARAMETRIC EXCITATION AT 90 deg, modulation at 2 f0")
print(f"threshold d: formula {d_th*1e3:.2f} mT, sim {d_th_sim*1e3:.2f} mT")
print(f"threshold voltage {V_th:.3f} V; oxide field {V_th/t_ox/1e8:.2f} MV/cm")
print(f"log multiplier at twice threshold: 90 deg {growth(False,2*d_th):.4f}")
print(f"same modulation depth on axis: {growth(True,2*d_th):.4f}")
print("NEGLECTED EFFECTS")
print(f"thermal rms tilt per direction {np.degrees(np.sqrt(1/x)):.2f} deg")
print(f"thermal factor on mean anisotropy {P2:.4f}")
print(f"RA {RA*1e12:.0f} ohm um2; spin polarization {polarization:.1f}")
print(f"spin-transfer equivalent field {B_stt*1e6:.2f} uT")
print(f"tilt where voltage torque equals it {np.degrees(0.5*np.arcsin(2*B_stt/d)):.2f} deg")
print(f"oxide permittivity {eps_r:.0f}; Oersted field at rim {B_oer*1e6:.2f} uT")
print(f"torque peak with quartic part {quartic:.2f}: {q_peak:.2f} deg")
print(f"exchange stiffness {stiffness_A*1e12:.0f} pJ/m; next mode offset {B_mode*1e3:.1f} mT")
print(f"full linewidth at 45 deg {linewidth*1e3:.1f} mT")
print(f"rough breakdown field {E_breakdown/1e8:.0f} MV/cm; drive/breakdown {V_rf/t_ox/E_breakdown:.4f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough typical values)
Ms 1.20 MA/m; magnetic layer 1.1 nm
oxide 1.5 nm; diameter 60 nm
xi 50 fJ/(V m); microwave amplitude 20 mV
B 400 mT; B_K 80 mT; B_K/B 0.20
alpha 0.020; g 2.1; temperature 300 K
DRIVE
oxide field amplitude 0.133 MV/cm
anisotropy-field modulation d 1.010 mT
largest equivalent transverse field d/2 0.505 mT
torque maximum, from energy slope 45.00 deg
RESPONSE AT RESONANCE (formula; sim = full equation)
theta  theta_B  f      h      polar  sim    power
deg    deg      GHz    mT     deg    deg    pW
   0     0.00   14.11  0.000  0.000  0.000  0.000
   5     5.99   14.08  0.088  0.262  0.262  0.066
  15    17.87   13.86  0.253  0.772  0.772  0.553
  30    34.97   13.18  0.437  1.428  1.428  1.685
  45    50.74   12.27  0.505  1.816  1.815  2.303
  60    64.97   11.38  0.437  1.742  1.742  1.776
  75    77.87   10.75  0.253  1.090  1.090  0.605
  85    85.99   10.54  0.088  0.389  0.389  0.074
  90    90.00   10.52  0.000  0.000  0.000  0.000
at 45 deg: B_theta 398.0 mT, B_phi 438.0 mT
at 45 deg: azimuthal swing 1.731 deg
MAXIMA AT FIXED B (magnetization angle; formula, sim)
absorbed power: 45.75, 45.74 deg
polar swing: 50.65, 50.63 deg
m_z signal: 58.24, 58.23 deg
field angle at power maximum 51.49 deg
first-order power peak 45.72 deg
first-order polar-swing peak 50.73 deg
PARAMETRIC EXCITATION AT 90 deg, modulation at 2 f0
threshold d: formula 25.76 mT, sim 25.77 mT
threshold voltage 0.510 V; oxide field 3.40 MV/cm
log multiplier at twice threshold: 90 deg 0.0631
same modulation depth on axis: -0.0628
NEGLECTED EFFECTS
thermal rms tilt per direction 3.02 deg
thermal factor on mean anisotropy 0.9917
RA 500 ohm um2; spin polarization 0.6
spin-transfer equivalent field 5.98 uT
tilt where voltage torque equals it 0.34 deg
oxide permittivity 10; Oersted field at rim 1.72 uT
torque peak with quartic part 0.05: 46.36 deg
exchange stiffness 15 pJ/m; next mode offset 94.2 mT
full linewidth at 45 deg 16.7 mT
rough breakdown field 10 MV/cm; drive/breakdown 0.0133
all tests passed
```
